# Counterpoise-corrected binding of the AlH3–water adduct: deformation and interaction: a program that tests the result

```python
"""
Counterpoise-corrected binding of AlH3 (A) and H2O (B).
Result under test:
  binding_CP = interaction_CP + deformation_A + deformation_B
             = binding_raw + BSSE_A + BSSE_B.
Deformation uses each fragment's own basis. Interaction uses the adduct
basis for all species at the adduct geometry. BSSE_X is the own-basis minus
adduct-basis energy of fragment X. Negative binding energy means binding.
Geometries: density-fitted RHF/def2-TZVP. Final energies: conventional RHF
and frozen-core MP2. Internal lengths are bohr, angles radians, energies Eh.
"""
import os
os.environ["OMP_NUM_THREADS"] = "1"
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, ao2mo, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy"][0]
KCAL = HARTREE * const.N_A / (1000 * const.calorie)
EV = HARTREE / const.e
A_SYMBOLS = ["Al", "H", "H", "H"]
B_SYMBOLS = ["O", "H", "H"]
AB_SYMBOLS = A_SYMBOLS + B_SYMBOLS
TZ, DZ = "def2-tzvp", "def2-svp"


def polar(length, theta, phi):
    return length * np.array([np.sin(theta) * np.cos(phi),
                              np.sin(theta) * np.sin(phi), np.cos(theta)])


def build_adduct(p):
    """Al-O; in-plane AlH length, angle; paired AlH length, angle, azimuth;
    OH length, polar angle and azimuth."""
    distance, ra, ta, rb, tb, fb, ro, to, fo = p
    oxygen = np.array([0.0, 0.0, distance])
    return np.array([np.zeros(3), polar(ra, ta, 0), polar(rb, tb, fb),
                     polar(rb, tb, -fb), oxygen,
                     oxygen + polar(ro, to, fo), oxygen + polar(ro, to, -fo)])


def build_alane(p):
    return np.array([np.zeros(3)] + [polar(p[0], np.pi / 2, f)
                    for f in (0, 2 * np.pi / 3, -2 * np.pi / 3)])


def build_water(p):
    return np.array([np.zeros(3), polar(p[0], p[1] / 2, np.pi / 2),
                     polar(p[0], p[1] / 2, -np.pi / 2)])


def molecule(symbols, xyz, basis):
    atoms = [(s, tuple(x)) for s, x in zip(symbols, xyz)]
    return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)


def fitted_rhf(symbols, xyz, basis, density=None):
    field = scf.RHF(molecule(symbols, xyz, basis)).density_fit()
    field.conv_tol = 1e-9
    field.kernel(dm0=density)
    assert field.converged
    return field


def optimise(symbols, build, start, hessian, basis, threshold=2e-4):
    """Quasi-Newton search in symmetry-adapted internal coordinates."""
    p, hessian = np.array(start, float), np.array(hessian, float)
    density = previous = None
    for _ in range(35):
        field = fitted_rhf(symbols, build(p), basis, density)
        density = np.array(field.make_rdm1())
        cartesian = field.nuc_grad_method().kernel()
        jacobian = np.array([(build(p + d) - build(p - d)).ravel() / 2e-4
                             for d in 1e-4 * np.eye(len(p))])
        gradient = jacobian @ cartesian.ravel()
        if previous is not None:
            step, change = p - previous[0], gradient - previous[1]
            if step @ change > 1e-9:
                hs = hessian @ step
                hessian += (np.outer(change, change) / (change @ step)
                            - np.outer(hs, hs) / (step @ hs))
        if np.max(abs(gradient)) < threshold:
            return p, hessian, cartesian, field.e_tot
        previous = (p.copy(), gradient.copy())
        step = -np.linalg.solve(hessian, gradient)
        p = p + step * min(1.0, 0.25 / np.max(abs(step)))
    raise RuntimeError("geometry did not converge")


def final_energy(symbols, xyz, basis, frozen, eri=None):
    """Return the RHF object and the array [RHF energy, MP2 energy]."""
    field = scf.RHF(molecule(symbols, xyz, basis))
    field.conv_tol = 1e-10
    if eri is not None:
        field._eri = eri
    field.kernel()
    assert field.converged
    correlation = mp.MP2(field, frozen=frozen).kernel()[0]
    return field, np.array([field.e_tot, field.e_tot + correlation])


def fixed_geometry_set(xyz, basis):
    """Adduct, fragments with ghosts, and fragments in their own bases."""
    full, e_ab = final_energy(AB_SYMBOLS, xyz, basis, 6)
    ghost_a = A_SYMBOLS + ["ghost-" + s for s in B_SYMBOLS]
    ghost_b = ["ghost-" + s for s in A_SYMBOLS] + B_SYMBOLS
    field_a, e_a_full = final_energy(ghost_a, xyz, basis, 5, full._eri)
    field_b, e_b_full = final_energy(ghost_b, xyz, basis, 1, full._eri)
    _, e_a_own = final_energy(A_SYMBOLS, xyz[:4], basis, 5)
    _, e_b_own = final_energy(B_SYMBOLS, xyz[4:], basis, 1)
    return (full, field_a, field_b), (e_ab, e_a_full, e_b_full,
                                      e_a_own, e_b_own)


# Relaxed geometries; the small basis supplies the starting adduct and Hessian.
rad = np.deg2rad
guess = np.array([2.05 / BOHR, 1.60 / BOHR, rad(99), 1.60 / BOHR, rad(99),
                  rad(120), 0.95 / BOHR, rad(56), rad(75)])
other = guess.copy()
other[-1] = np.pi - guess[-1]
guess = min((guess, other), key=lambda q: fitted_rhf(
    AB_SYMBOLS, build_adduct(q), DZ).e_tot)
stiffness = np.diag([0.06, 0.13, 0.10, 0.26, 0.20, 0.18, 1.1, 0.65, 0.06])
guess, stiffness, _, _ = optimise(AB_SYMBOLS, build_adduct, guess, stiffness,
                                  DZ, 8e-4)
p_ab, _, cart_gradient, e_fitted = optimise(
    AB_SYMBOLS, build_adduct, guess, stiffness, TZ, 3e-4)
p_a, _, _, _ = optimise(A_SYMBOLS, build_alane, [1.59 / BOHR],
                        np.diag([0.40]), TZ, 1e-4)
p_b, _, _, _ = optimise(B_SYMBOLS, build_water, [0.942 / BOHR, rad(106)],
                        np.diag([1.1, 0.18]), TZ, 1e-4)
xyz_ab, xyz_a, xyz_b = build_adduct(p_ab), build_alane(p_a), build_water(p_b)
assert np.max(abs(cart_gradient)) < 1e-3

# Locate the Al-O minimum from energies alone.
stretch = 0.04 / BOHR
shift = np.eye(9)[0] * stretch
e_plus = fitted_rhf(AB_SYMBOLS, build_adduct(p_ab + shift), TZ).e_tot
e_minus = fitted_rhf(AB_SYMBOLS, build_adduct(p_ab - shift), TZ).e_tot
vertex = -stretch * (e_plus - e_minus) / (2 * (e_plus + e_minus - 2 * e_fitted))
assert min(e_plus, e_minus) > e_fitted
assert abs(vertex) * BOHR < 0.01

# Twist water rigidly about the Al-O axis.
twist_changes = []
for degrees in (10, 60):
    c, s = np.cos(rad(degrees)), np.sin(rad(degrees))
    twisted = xyz_ab.copy()
    twisted[4:] = twisted[4:] @ np.array([[c, s, 0], [-s, c, 0], [0, 0, 1]])
    twist_changes.append(fitted_rhf(AB_SYMBOLS, twisted, TZ).e_tot - e_fitted)

fields, energies = fixed_geometry_set(xyz_ab, TZ)
full, ghost_field_a, ghost_field_b = fields
e_ab, e_a_full, e_b_full, e_a_own, e_b_own = energies
_, e_a = final_energy(A_SYMBOLS, xyz_a, TZ, 5)
_, e_b = final_energy(B_SYMBOLS, xyz_b, TZ, 1)
def_a, def_b = e_a_own - e_a, e_b_own - e_b
bsse_a, bsse_b = e_a_own - e_a_full, e_b_own - e_b_full
interaction = e_ab - e_a_full - e_b_full
raw = e_ab - e_a - e_b
binding = interaction + def_a + def_b
assert def_a[0] > 0 and def_b[0] > 0
assert bsse_a[0] > 0 and bsse_b[0] > 0

# Assemble each ghost Hamiltonian from the real adduct's AO integrals.
mol = full.mol
overlap = mol.intor("int1e_ovlp")
for field, indices in ((ghost_field_a, range(4)), (ghost_field_b, range(4, 7))):
    core = mol.intor("int1e_kin")
    for i in indices:
        with mol.with_rinv_origin(mol.atom_coord(i)):
            core = core - mol.atom_charge(i) * mol.intor("int1e_rinv")
    density = np.array(field.make_rdm1())
    coulomb, exchange = scf.hf.dot_eri_dm(full._eri, density, hermi=1)
    two_electron = coulomb - exchange / 2
    repulsion = sum(mol.atom_charge(i) * mol.atom_charge(j)
                    / np.linalg.norm(xyz_ab[i] - xyz_ab[j])
                    for i in indices for j in indices if i < j)
    direct = np.sum(density * (core + two_electron / 2)) + repulsion
    fock = core + two_electron
    residual = fock @ density @ overlap - overlap @ density @ fock
    assert abs(direct - field.e_tot) < 1e-7
    assert np.max(abs(residual)) < 1e-4

# The work done along a deformation path must equal the energy difference.
displacement = xyz_ab[:4] - xyz_a
nodes, weights = np.polynomial.legendre.leggauss(3)
work = 0.0
for node, weight in zip(nodes, weights):
    point = xyz_a + (node + 1) / 2 * displacement
    gradient = fitted_rhf(A_SYMBOLS, point, TZ).nuc_grad_method().kernel()
    work += weight / 2 * np.sum(gradient * displacement)
assert abs(work - def_a[0]) < 5e-5

# Isolate AlH3 bending at its relaxed bond length.
p_bent = p_ab.copy()
p_bent[[1, 3]] = p_a[0]
bent = scf.RHF(molecule(A_SYMBOLS, build_adduct(p_bent)[:4], TZ))
bent.conv_tol = 1e-10
bent.kernel()
assert bent.converged
bending = bent.e_tot - e_a[0]

# Explicit closed-shell MP2 pair sum for the adduct.
nocc = mol.nelectron // 2
occupied, virtual = full.mo_coeff[:, 6:nocc], full.mo_coeff[:, nocc:]
no, nv = occupied.shape[1], virtual.shape[1]
pairs = ao2mo.general(full._eri, (occupied, virtual, occupied, virtual),
                      compact=False).reshape(no, nv, no, nv)
eo, ev = full.mo_energy[6:nocc], full.mo_energy[nocc:]
correlation = 0.0
for i in range(no):
    for j in range(no):
        direct = pairs[i, :, j, :]
        gap = eo[i] + eo[j] - ev[:, None] - ev[None, :]
        correlation += np.sum(direct * (2 * direct - direct.T) / gap)
assert abs(correlation - (e_ab[1] - e_ab[0])) < 1e-7

# Fixed-geometry basis comparison.
_, small = fixed_geometry_set(xyz_ab, DZ)
small_cp = small[0] - small[1] - small[2]
small_raw = small[0] - small[3] - small[4]
large_raw = e_ab - e_a_own - e_b_own

oh1, oh2 = xyz_ab[5] - xyz_ab[4], xyz_ab[6] - xyz_ab[4]
hoh = np.rad2deg(np.arccos(oh1 @ oh2 / p_ab[6] ** 2))
print(f"def2-TZVP functions in adduct: {mol.nao_nr()}")
print(f"Adduct Al-O distance: {p_ab[0] * BOHR:.4f} angstrom")
print(f"Adduct Al-H, in-plane / paired: {p_ab[1]*BOHR:.4f} / "
      f"{p_ab[3]*BOHR:.4f} angstrom")
print(f"Adduct O-Al-H, in-plane / paired: {np.rad2deg(p_ab[2]):.2f} / "
      f"{np.rad2deg(p_ab[4]):.2f} degrees")
print(f"Relaxed AlH3 bond: {p_a[0] * BOHR:.4f} angstrom")
print(f"O-H, relaxed / adduct: {p_b[0]*BOHR:.4f} / "
      f"{p_ab[6]*BOHR:.4f} angstrom")
print(f"H-O-H, relaxed / adduct: {np.rad2deg(p_b[1]):.2f} / {hoh:.2f} degrees")
print(f"Largest adduct gradient: {np.max(abs(cart_gradient)):.2e} Eh/bohr")
print(f"Al-O minimum offset from energies: {vertex * BOHR:.4f} angstrom")
for degrees, change in zip((10, 60), twist_changes):
    print(f"RHF energy change, {degrees} degree twist: {change*KCAL:.4f} kcal/mol")
for k, method in enumerate(("RHF", "MP2")):
    print(f"{method} total energies in Eh:")
    print(f"  adduct: {e_ab[k]:.7f}")
    print(f"  AlH3 relaxed / deformed / with ghosts: {e_a[k]:.7f} / "
          f"{e_a_own[k]:.7f} / {e_a_full[k]:.7f}")
    print(f"  H2O relaxed / deformed / with ghosts: {e_b[k]:.7f} / "
          f"{e_b_own[k]:.7f} / {e_b_full[k]:.7f}")
    print(f"{method} partition in kcal/mol:")
    print(f"  deformation AlH3 / H2O / sum: {def_a[k]*KCAL:.3f} / "
          f"{def_b[k]*KCAL:.3f} / {(def_a+def_b)[k]*KCAL:.3f}")
    print(f"  BSSE AlH3 / H2O / sum: {bsse_a[k]*KCAL:.3f} / "
          f"{bsse_b[k]*KCAL:.3f} / {(bsse_a+bsse_b)[k]*KCAL:.3f}")
    print(f"  CP interaction: {interaction[k]*KCAL:.3f}")
    print(f"  raw binding: {raw[k]*KCAL:.3f}")
    print(f"  CP binding: {binding[k]*KCAL:.3f}")
    print(f"{method} CP binding: {binding[k]*EV:.4f} eV")
print(f"RHF AlH3 bending at relaxed bond length: {bending*KCAL:.3f} kcal/mol")
print(f"RHF subsequent Al-H length change: {(def_a[0]-bending)*KCAL:.3f} kcal/mol")
print(f"AlH3 deformation from work integral: {work*KCAL:.3f} kcal/mol")
for k, method in enumerate(("RHF", "MP2")):
    print(f"{method} fixed-geometry interaction, raw / CP in kcal/mol:")
    print(f"  def2-SVP: {small_raw[k]*KCAL:.3f} / {small_cp[k]*KCAL:.3f}")
    print(f"  def2-TZVP: {large_raw[k]*KCAL:.3f} / {interaction[k]*KCAL:.3f}")
print("verified")
```

Printed output:

```
def2-TZVP functions in adduct: 98
Adduct Al-O distance: 2.0157 angstrom
Adduct Al-H, in-plane / paired: 1.5960 / 1.5914 angstrom
Adduct O-Al-H, in-plane / paired: 100.27 / 97.74 degrees
Relaxed AlH3 bond: 1.5777 angstrom
O-H, relaxed / adduct: 0.9420 / 0.9454 angstrom
H-O-H, relaxed / adduct: 106.51 / 109.32 degrees
Largest adduct gradient: 1.47e-04 Eh/bohr
Al-O minimum offset from energies: 0.0017 angstrom
RHF energy change, 10 degree twist: 0.0099 kcal/mol
RHF energy change, 60 degree twist: 0.2371 kcal/mol
RHF total energies in Eh:
  adduct: -319.7304958
  AlH3 relaxed / deformed / with ghosts: -243.6413183 / -243.6352114 / -243.6352595
  H2O relaxed / deformed / with ghosts: -76.0595788 / -76.0593344 / -76.0604421
RHF partition in kcal/mol:
  deformation AlH3 / H2O / sum: 3.832 / 0.153 / 3.986
  BSSE AlH3 / H2O / sum: 0.030 / 0.695 / 0.725
  CP interaction: -21.834
  raw binding: -18.573
  CP binding: -17.848
RHF CP binding: -0.7740 eV
MP2 total energies in Eh:
  adduct: -320.0725861
  AlH3 relaxed / deformed / with ghosts: -243.7262795 / -243.7205281 / -243.7209314
  H2O relaxed / deformed / with ghosts: -76.3122362 / -76.3121380 / -76.3153152
MP2 partition in kcal/mol:
  deformation AlH3 / H2O / sum: 3.609 / 0.062 / 3.671
  BSSE AlH3 / H2O / sum: 0.253 / 1.994 / 2.247
  CP interaction: -22.803
  raw binding: -21.380
  CP binding: -19.133
MP2 CP binding: -0.8297 eV
RHF AlH3 bending at relaxed bond length: 3.736 kcal/mol
RHF subsequent Al-H length change: 0.096 kcal/mol
AlH3 deformation from work integral: 3.831 kcal/mol
RHF fixed-geometry interaction, raw / CP in kcal/mol:
  def2-SVP: -26.369 / -22.596
  def2-TZVP: -22.559 / -21.834
MP2 fixed-geometry interaction, raw / CP in kcal/mol:
  def2-SVP: -29.784 / -22.984
  def2-TZVP: -25.050 / -22.803
verified
```
